# Distance-dependent screening of ions in a Lorentzian nonlocal solvent

**Question**

I estimate the interaction of two ions in a polar solvent by dividing the vacuum Coulomb energy by the bulk permittivity, about 80 for a water-like liquid. I use the same 80 at 0.4 nm and at 3 nm, because permittivity is a property of the liquid and not of the ions. A colleague objects that the solvent has a correlation length and screens less below it. Is that right? Which length is meant, and how large is the error at 0.4 nm?

**Answer**

The bulk permittivity describes the response to a field that varies slowly in space. A point ion's field contains all wave numbers, so its screening depends on how the solvent responds to each. I use a model in which this can be worked out completely, and then ask what could spoil its answer.

**The model**

The solvent is uniform, isotropic, linear and free of salt, and it fills all space, including the place where the ion sits. In SI units each Fourier component obeys $D(k)=\varepsilon_0\varepsilon(k)E(k)$, with the Lorentzian permittivity

$$\varepsilon(k)=\varepsilon_\infty+\frac{\varepsilon_s-\varepsilon_\infty}{1+\Lambda^2k^2},\qquad \varepsilon_s>\varepsilon_\infty .$$

Here $\varepsilon_s$ is the bulk static value. The electronic part $\varepsilon_\infty$ is taken as local, and the orientational part responds over a range $\Lambda$.

The potential needs $1/\varepsilon(k)$. Over a common denominator,

$$\varepsilon(k)=\frac{\varepsilon_s+\varepsilon_\infty\Lambda^2k^2}{1+\Lambda^2k^2}
=\frac{\varepsilon_s(1+\ell^2k^2)}{1+\Lambda^2k^2},\qquad \ell=\Lambda\sqrt{\frac{\varepsilon_\infty}{\varepsilon_s}} .$$

Subtract the inverse from its large-$k$ limit, using $\varepsilon_s\ell^2/\varepsilon_\infty=\Lambda^2$:

$$\frac1{\varepsilon_\infty}-\frac1{\varepsilon(k)}
=\frac{\varepsilon_s/\varepsilon_\infty+\Lambda^2k^2-1-\Lambda^2k^2}{\varepsilon_s(1+\ell^2k^2)}
=\frac{C}{1+\ell^2k^2},\qquad C=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

The inverse permittivity is again Lorentzian, but with the shorter length $\ell$.

**The potential of an ion**

For a point charge $q$, Gauss's law gives $\phi(k)=q/[\varepsilon_0k^2\varepsilon(k)]$. Split the $k$-dependence with

$$\frac{1}{k^2(1+\ell^2k^2)}=\frac1{k^2}-\frac1{k^2+\ell^{-2}} .$$

The two terms on the right are the transforms of $1/(4\pi r)$ and $e^{-r/\ell}/(4\pi r)$, the decaying Green functions of $-\nabla^2$ and $-\nabla^2+\ell^{-2}$. Hence

$$\phi(r)=\frac{q}{4\pi\varepsilon_0r}\left[\frac1{\varepsilon_\infty}-C\left(1-e^{-r/\ell}\right)\right]
\equiv\frac{q}{4\pi\varepsilon_0\,\varepsilon_{\rm eff}(r)\,r},$$

$$\boxed{\frac1{\varepsilon_{\rm eff}(r)}=\frac1{\varepsilon_s}+\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)e^{-r/\ell}}$$

The second term is positive and falls with distance. In this model $\varepsilon_{\rm eff}$ therefore rises steadily from $\varepsilon_\infty$ to $\varepsilon_s$, and the bulk value overstates the screening at every finite distance. Close to the ion, expanding the exponential gives

$$\varepsilon_{\rm eff}\approx\varepsilon_\infty\left[1+\left(1-\frac{\varepsilon_\infty}{\varepsilon_s}\right)\frac r\ell\right].$$

To see where bulk behaviour sets in, write $\varepsilon_s/\varepsilon_{\rm eff}=1+(\varepsilon_s/\varepsilon_\infty-1)e^{-r/\ell}$. Setting this to 2, and then to $20/19$, gives the distances at which half and 95% of the bulk value are reached:

$$r_{1/2}=\ell\ln\left(\frac{\varepsilon_s}{\varepsilon_\infty}-1\right),\qquad
r_{95}=\ell\ln\left[19\left(\frac{\varepsilon_s}{\varepsilon_\infty}-1\right)\right].$$

The first requires $\varepsilon_s>2\varepsilon_\infty$, the second only $\varepsilon_s>\tfrac{20}{19}\varepsilon_\infty$. A large ratio $\varepsilon_s/\varepsilon_\infty$ pushes both well beyond $\ell$, because even a small unscreened remainder is large compared with $1/\varepsilon_s$.

The force needs its own permittivity. Differentiating the potential,

$$E=-\frac{d\phi}{dr}=\frac{q}{4\pi\varepsilon_0r^2}\left[\frac1{\varepsilon_s}+C\left(1+\frac r\ell\right)e^{-r/\ell}\right]
\equiv\frac{q}{4\pi\varepsilon_0\,\varepsilon_{\rm field}(r)\,r^2}.$$

The extra factor $1+r/\ell$ makes $\varepsilon_{\rm field}<\varepsilon_{\rm eff}$: the force approaches its bulk form later than the energy does.

**Which correlation length?**

Both lengths are correlation lengths, of different polarization fluctuations. Let $\mathbf P$ be the orientational polarization and $\chi=\varepsilon_s-\varepsilon_\infty$. The energy that reproduces $\varepsilon(k)$ has the short-range part

$$\frac1{2\varepsilon_0\chi}\int\Big[P^2+\Lambda^2\sum_{ij}(\partial_iP_j)^2\Big]d^3r .$$

Balancing it against a total field $E$ gives $P=\varepsilon_0\chi E/(1+\Lambda^2k^2)$, as required.

A transverse fluctuation ($\mathbf P\perp\mathbf k$) carries no polarization charge. A longitudinal one does: with no free charge, $\varepsilon_0\varepsilon_\infty E+P=0$, so it makes a field $-P/(\varepsilon_0\varepsilon_\infty)$ and costs an extra $P^2/(2\varepsilon_0\varepsilon_\infty)$ per volume. Classical equipartition gives the spectra as $k_BT$ divided by the stiffness:

$$S_T=\frac{k_BT\varepsilon_0\chi}{1+\Lambda^2k^2},\qquad
S_L=\frac{k_BT\varepsilon_0}{(1+\Lambda^2k^2)/\chi+1/\varepsilon_\infty}
=\frac{k_BT\varepsilon_0\varepsilon_\infty^2C}{1+\ell^2k^2}.$$

The last form follows on multiplying numerator and denominator by $\chi\varepsilon_\infty$ and using $C=\chi/(\varepsilon_s\varepsilon_\infty)$. Coulomb stiffness thus shortens the longitudinal range from $\Lambda$ to $\ell$. These ranges describe the widths of the spectra and the decay of correlations between plane averages. Between two points in three dimensions, individual components of $\mathbf P$ also have a dipolar correlation tail that falls as $1/r^3$. An ion's field is a gradient, hence longitudinal, and so $\ell$ appears in its potential.

**Numbers for a water-like solvent**

Take $\varepsilon_s=80$, $\varepsilon_\infty=2$, $\Lambda=2$ nm and $T=300$ K. Then

$$\ell=2\ \text{nm}\times\sqrt{2/80}=0.316\ \text{nm},\qquad C=0.5-0.0125=0.4875 .$$

A one-dimensional lattice of polarization with explicit Coulomb energy tests the two ranges: its correlations decay over 0.316 nm for longitudinal and 2.00 nm for transverse polarization.

At $r=0.4$ nm, $e^{-r/\ell}=0.282$, so

$$\frac1{\varepsilon_{\rm eff}}=0.0125+0.4875\times0.282=0.150,\qquad \varepsilon_{\rm eff}=6.7 .$$

With $e^2/(4\pi\varepsilon_0)=1.440$ eV nm, the electrostatic free energy of two opposite unit charges, relative to infinite separation, is

$$w=-\frac{1.440\times0.150}{0.4}\ \text{eV}=-0.54\ \text{eV}\approx-21\,k_BT .$$

The bulk estimate is $-1.440/(80\times0.4)=-0.045$ eV, or $-1.7\,k_BT$. Within the model, your estimate is too weak by a factor of 12. This factor depends strongly on the chosen $\Lambda$: for $\Lambda=0.3$, 0.5, 1 and 3 nm, $\varepsilon_{\rm eff}$ at 0.4 nm is 79, 64, 19 and 4.5, so the factor runs from 1.01 to 18. For $\Lambda=2$ nm, other distances give:

| $r$ (nm) | $\varepsilon_{\rm eff}$ | $\varepsilon_{\rm field}$ | $w$ (eV) | bulk (eV) |
|---|---|---|---|---|
| 0.4 | 6.7 | 3.1 | −0.540 | −0.045 |
| 1.0 | 30 | 10 | −0.048 | −0.018 |
| 2.0 | 75 | 53 | −0.0096 | −0.0090 |
| 3.0 | 80 | 78 | −0.0060 | −0.0060 |

Half of the bulk permittivity is reached at 1.16 nm and 95% at 2.09 nm. For these parameters the energy is thus nearly bulk-like at $r=\Lambda$, while the force there is still about 1.5 times its bulk value. In this model, your use of 80 is good at 3 nm and poor at 0.4 nm. The attraction equals $k_BT$ at 1.24 nm instead of the bulk 0.70 nm.

Reading $\varepsilon(k)$ at $k=1/r$ is no substitute for the transform: at 0.4 nm it gives 5.0, neither of the two permittivities in the table.

**The ion surface can remove the effect**

So far the solvent penetrated the ion. Now exclude it from a sphere of radius $a$ around the charge, and let the gradient energy be $\Lambda^2(\nabla\cdot\mathbf P)^2/(2\varepsilon_0\chi)$. In bulk this agrees with the earlier form for longitudinal modes; near a surface it is a separate assumption. With $D=q/(4\pi r^2)$ and $E=(D-P)/(\varepsilon_0\varepsilon_\infty)$, minimize

$$\frac1{\varepsilon_0}\int_{r>a}\left[\frac{P^2+\Lambda^2(\nabla\cdot\mathbf P)^2}{2\chi}+\frac{P^2}{2\varepsilon_\infty}-\frac{\mathbf P\cdot\mathbf D}{\varepsilon_\infty}\right]d^3r .$$

If $\mathbf P$ is free at the surface, the terms without derivatives are minimized point by point by $\mathbf P=(\chi/\varepsilon_s)\mathbf D$. Outside the ion $\nabla\cdot\mathbf D=0$, so this choice pays no gradient cost and is the minimum. The field is $D(1-\chi/\varepsilon_s)/(\varepsilon_0\varepsilon_\infty)=D/(\varepsilon_0\varepsilon_s)$: full bulk screening right up to the ion.

If instead $\mathbf P=0$ at the surface, variation gives

$$\mathbf P-\ell^2\nabla(\nabla\cdot\mathbf P)=\frac{\chi}{\varepsilon_s}\mathbf D,\qquad
P=\frac{\chi}{\varepsilon_s}D\left[1-\frac{1+r/\ell}{1+a/\ell}\,e^{-(r-a)/\ell}\right].$$

The subtracted part is proportional to the gradient of $e^{-r/\ell}/r$, which solves the equation without its source, and its size is set by $P(a)=0$. Inserting $P$ into $E$ and integrating from $r$ to infinity, the short-range term in $1/\varepsilon_{\rm eff}$ becomes

$$C\,\frac{e^{a/\ell}}{1+a/\ell}\,e^{-r/\ell}.$$

For $a=0.15$ nm the added factor is 1.09. At 0.4 nm, $\varepsilon_{\rm eff}$ is then 6.2 for a clamped surface and 80 for a free one; direct numerical minimization confirms both. These values describe one cavity and a test charge, not two cavities. The free-surface result also depends on the chosen gradient energy. With the earlier form, $\Lambda^2\sum_{ij}(\partial_iP_j)^2/(2\varepsilon_0\chi)$, a polarization proportional to $\mathbf D$ does cost gradient energy, because $\mathbf D$ varies in space even where its divergence is zero. A free surface then requires $dP/dr=0$ at $r=a$. The factor multiplying $Ce^{-r/\ell}$ becomes $2e^{a/\ell}/(2+2a/\ell+a^2/\ell^2)=1.01$, and $\varepsilon_{\rm eff}$ at 0.4 nm is 6.6 instead of 80.

Your colleague's claim therefore needs a condition: the solvent must be unable to follow $\mathbf D$ near the ion. In these models the cause can be overlap with the ion's charge, restraint by the surface, or the energy cost of a polarization that varies in space.

**Molecular packing can make the screening oscillate**

A Lorentzian spectrum has no molecular structure. As an illustration, replace $1/(1+\ell^2k^2)$ by a positive spectrum that also equals 1 at $k=0$ but can peak near a packing wave number $Q$. With $\kappa=1/\ell$ and $p=\kappa+iQ$,

$$s(k)=\frac{|p|^4}{(k^2+p^2)(k^2+p^{*2})},\qquad
\frac{s}{k^2}=\frac1{k^2}+\frac{A}{k^2+p^2}+\frac{A^*}{k^2+p^{*2}},\qquad A=\frac{p^{*2}}{4i\kappa Q}.$$

Each term transforms as before, with $p$ in place of $1/\ell$. Since $A=-\tfrac12(1+ib)$, the factor $e^{-r/\ell}$ in the boxed result is replaced by

$$-2\,\mathrm{Re}\left(Ae^{-pr}\right)=e^{-\kappa r}(\cos Qr+b\sin Qr),\qquad b=\frac{\kappa^2-Q^2}{2\kappa Q}.$$

For a period of 0.3 nm, $Q=20.9\ \text{nm}^{-1}$ and $b=-3.24$. The amplitude is $\sqrt{1+b^2}=3.4$ times the Lorentzian one. At 0.4 nm this spectrum alone gives $1/\varepsilon_{\rm eff}=-0.44$: two opposite charges would have a positive interaction energy there. For this spectrum $1/\varepsilon(k)$ is also negative near $Q$, which is called overscreening.

Now mix the spectra, giving packing a weight $u$. The amplitudes are equal when $3.4u=1-u$, or $u=0.23$. With $u=0.1$,

$$\frac1{\varepsilon_{\rm eff}(0.4\ \text{nm})}=0.9\times0.150-0.1\times0.442=0.091,\qquad \varepsilon_{\rm eff}=11 .$$

The screening is still far weaker than bulk, but for this packing period $\varepsilon_{\rm eff}$ is about 65% above the Lorentzian value of 6.7. The steady rise of $\varepsilon_{\rm eff}$ is thus a property of the Lorentzian, not of every polar liquid.

**How this compares with real water**

The values 80 and 2 are roughly those of water at room temperature; $\Lambda$ is a chosen parameter. The resulting $\ell$ is about one molecular spacing, since roughly 33 molecules per nm³ lie about 0.3 nm apart. A smooth continuum is at its limit there, so $-0.54$ eV should not be read as the binding energy of a real ion pair. The surface and packing estimates, and the dependence on $\Lambda$, show how uncertain it is. It is also too strong for ordinary salts. An ideal mass-action estimate that counts ions between 0.4 and 1.24 nm as paired leaves about 0.1% of them free at 0.1 mol/L with this attraction, and about 70% with the bulk 80. Salts such as NaCl are largely dissociated in water at that concentration.

Three further effects deserve a check at 0.4 nm:

- **Saturation.** With a rough molecular dipole of 2.5 D, full alignment gives 27.5 µC/cm². Midway between the opposite ions the model polarization is 8.2 µC/cm², or 30% of that. A Langevin dipole so aligned responds about 6% less than its linear law predicts. The figure is small only because the gradient term keeps $P$ low: the field at that point is 31 V/nm, where the dipole energy $\mu E$ is about $63\,k_BT$. With the free surface that gave $\varepsilon_{\rm eff}=80$, one ion alone requires $P=(\chi/\varepsilon_s)D=31$ µC/cm² at 0.2 nm, above full alignment, so in that case saturation cannot be neglected so close to the ion.
- **Salt.** At 0.1 mol/L the Debye length is $\lambda_D=0.97$ nm, more than twice the ion separation, yet linear response raises $\varepsilon_{\rm eff}$ from 6.7 to 35. Salt adds $\varepsilon_s/(\lambda_Dk)^2$ to $\varepsilon(k)$. At $k=1/r$ that is 13.5, against 5.0 from the solvent, because the solvent screens so little at this scale. But linear response requires energies small compared with $k_BT$, and here they are near $21\,k_BT$. If the salt ions attract each other this strongly and can approach to 0.4 nm, most of them bind into pairs or larger clusters and few remain free to screen. The 35 is therefore not an estimate of what salt does to a close ion pair; it shows how far the linear formula can mislead when used outside its range.
- **Temperature.** For a hot solvent with $\varepsilon_s=56$, roughly water at 370 K, $\varepsilon_{\rm eff}$ is 6.5 if $\ell$ is held fixed and 5.4 if $\Lambda$ is held fixed. The short-range value depends more on the length than on the bulk permittivity.

So your colleague is right within the Lorentzian model if the solvent cannot follow the ion's field on short scales, and the length that matters there is the longitudinal one. In the boxed result the bulk value is off by more than a factor of 2 only within $r_{1/2}\approx3.7\,\ell$, so the size of the error at 0.4 nm depends on $\ell$, which the model takes as input. Strong molecular packing can change even the sign of the interaction. At 0.4 nm neither 80 nor 6.7 can be trusted without knowledge of the ion's surface and the liquid's structure. The numerical output below gives the remaining values.

## Table of computed values

```
eps_s = 80, eps_inf = 2, Lambda = 2.0 nm, T = 300 K
kT = 0.02585 eV; e^2/(4 pi eps0) = 1.4400 eV nm
C = 1/eps_inf - 1/eps_s = 0.4875
ell = 0.3162 nm; Lambda/ell = 6.325
lattice correlation range, longitudinal: 0.3164 nm
lattice correlation range, transverse: 1.9998 nm
largest relative error, Fourier test: 3.5e-12
largest error, real-space law test: 2.2e-16
eps_eff at r = ell: 5.213
eps_eff at r = Lambda: 74.77
half of bulk eps_eff at r = 1.159 nm
95% of bulk eps_eff at r = 2.090 nm
r (nm) | eps_eff | eps_field | pair energy (eV) | bulk estimate (eV)
0.3 | 4.968 | 2.629 | -0.9661 | -0.0600
0.4 | 6.662 | 3.085 | -0.5404 | -0.0450
0.6 | 11.681 | 4.458 | -0.2055 | -0.0300
1.0 | 30.179 | 10.164 | -0.0477 | -0.0180
2.0 | 74.775 | 52.916 | -0.0096 | -0.0090
3.0 | 79.764 | 77.593 | -0.0060 | -0.0060
pair at 0.4 nm in kT: nonlocal -20.90, bulk -1.74
ratio nonlocal/bulk energy at 0.4 nm: 12.01
eps(k=1/r) at r = 0.4 nm: 5.000
field of one ion at 0.4 nm: 29.2 MV/cm; bulk 1.12 MV/cm
attraction = kT at: nonlocal 1.238 nm, bulk 0.696 nm
cavity radius 0.15 nm; short-range factor 1.090
eps_eff(0.4 nm), P free at cavity: 80.00
eps_eff(0.4 nm), P clamped at cavity: 6.155
packing period 0.3 nm: Q = 20.94 1/nm, b = -3.236
packing amplitude / Lorentzian amplitude: 3.387
packing weight for equal amplitudes: 0.228
eps_eff(0.4 nm) with packing weight 0.1: 11.00
1/eps_eff range, 0.3-0.6 nm, weight 0.1: 0.0856 to 0.2013
1/eps_eff(0.4 nm): Lorentzian 0.1501, pure packing -0.4419
largest one-ion polarization (r -> 0): 6.22 uC/cm2
rough dipole 2.5 D, density 33 per nm3: full alignment 27.5 uC/cm2
midpoint of 0.4 nm pair: 8.25 uC/cm2, aligned fraction 0.300
Langevin loss of linear response there: 5.6 %
salt 0.1 mol/L: Debye length 0.974 nm, eps_eff(0.4 nm) = 35.289
hot solvent, eps_s = 56 at 370 K (rough): eps_eff(0.4 nm) =
  6.496 with ell kept, 5.400 with Lambda kept
```
